**Layer order, EOT and the exact scale length**

The program tests that swapping two gate-insulator layers preserves EOT but changes $\lambda=1/k$, the e-folding length of the slowest lateral potential mode, with the lower-permittivity layer beside the channel giving the shorter value. Here $k$ is the first zero of the mode's value at the gate, $\varepsilon$ is relative permittivity and $t$ is layer thickness. The program asserts that this closed form agrees with finite-volume eigenvalues and, for the worked example, with the decay found in a direct two-dimensional solution. It also asserts the ordering for 60 random stacks, half with a symmetric double gate and half with a grounded back plane; the smallest increase on swapping was 6.4%. For a 6 nm silicon film with 0.8 nm SiO2 and 2.0 nm HfO2, $\lambda$ is 3.82 nm with SiO2 inside and 4.66 nm with HfO2 inside, at the same EOT of 1.19 nm. Removing the insulators' lateral permittivity makes both values 3.72 nm, which ties the order effect to lateral flux in the insulators. Further assertions cover the small-$k$ expansion and the limiting split of $\lambda^2$. The output also sizes screening, a blurred insulator interface, uncertain permittivity, insulator fields, tunnelling, confinement and degeneracy.

## Numerical check

```python
"""
Result under test: swapping the two layers of a gate insulator keeps its EOT
but changes the exact scale length lambda = 1/k, the e-folding length of the
slowest lateral mode f(y) exp(-k x) of div(eps grad phi) = 0. The order with
the lower permittivity beside the channel has the shorter lambda.

Symbols: eps = relative permittivity, t = layer thickness (nm),
low / high = the layers of lower / higher permittivity,
inner = layer beside the channel, outer = layer beside the gate,
a = half the film thickness of a symmetric double-gate device.
The reference values come from a finite-volume eigenproblem or a 2D solution;
the derived formula is the potential at the gate, whose first zero gives k.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.ndimage import uniform_filter1d
from scipy.optimize import brentq
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve

FILM, LOW, HIGH = 0, 1, 2


def layered(film, eps_film, inner, outer, h):
    """Cell permittivities; each layer is (thickness, eps, label)."""
    layers = [(film, eps_film, FILM), inner, outer]
    counts = [int(round(layer[0] / h)) for layer in layers]
    eps = np.repeat([float(layer[1]) for layer in layers], counts)
    label = np.repeat([layer[2] for layer in layers], counts)
    return eps, label


def normal_stiffness(eps, h, grounded_back=False):
    """Finite-volume operator for -(eps f')' with f = 0 at the gate."""
    half = h / (2 * eps)
    link = 1 / (half[:-1] + half[1:])
    diagonal = np.zeros(len(eps))
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 1 / half[-1]
    if grounded_back:
        diagonal[0] += 1 / half[0]
    return diags([diagonal, -link, -link], [0, 1, -1]).toarray()


def modes(eps, h, lateral=None, grounded_back=False, screening=None):
    """Two longest decay lengths and the slowest mode."""
    lateral = eps if lateral is None else lateral
    stiffness = normal_stiffness(eps, h, grounded_back)
    if screening is not None:
        stiffness = stiffness + np.diag(screening * h)
    n = len(eps)
    squares, vectors = eigh(np.diag(lateral * h), stiffness,
                            subset_by_index=[n - 2, n - 1])
    return np.sqrt(squares[::-1]), vectors[:, -1]


def gate_value(k, film, eps_film, inner, outer, grounded_back=False):
    """Derived closed form of f at the gate."""
    if grounded_back:
        P, Q_over_k = np.sin(k * film), eps_film * np.cos(k * film)
    else:
        P, Q_over_k = np.cos(k * film), -eps_film * np.sin(k * film)
    t1, e1 = inner[:2]
    t2, e2 = outer[:2]
    s1, c1, s2, c2 = np.sin(k*t1), np.cos(k*t1), np.sin(k*t2), np.cos(k*t2)
    return (P * (c1 * c2 - e1 / e2 * s1 * s2)
            + Q_over_k * (s1 * c2 / e1 + c1 * s2 / e2))


def scale_length(film, eps_film, inner, outer, grounded_back=False):
    """Inverse of the first zero of the gate value."""
    args = (film, eps_film, inner, outer, grounded_back)
    top = np.pi / max(film, inner[0], outer[0])
    k = np.linspace(1e-5 * top, top, 4001)
    negative = gate_value(k, *args) < 0
    assert negative.any() and not negative[0]
    i = int(np.argmax(negative))
    return 1 / brentq(gate_value, k[i - 1], k[i], args=args, xtol=1e-14)


# Worked example: rough typical permittivities, lengths in nm
a, eps_si, h = 3.0, 11.7, 0.02
low, high = (0.8, 3.9, LOW), (2.0, 20.0, HIGH)
orders = {"SiO2 inside": (low, high), "HfO2 inside": (high, low)}
C = low[0] / low[1] + high[0] / high[1]
EOT = low[1] * C
print(f"film thickness: {2*a:.1f} nm, eps {eps_si:.1f}")
print(f"SiO2: {low[0]:.1f} nm, eps {low[1]:.1f}")
print(f"HfO2: {high[0]:.1f} nm, eps {high[1]:.1f}")
print(f"EOT, both orders: {EOT:.3f} nm")

lam, grids = {}, {}
for name, (inner, outer) in orders.items():
    eps, label = layered(a, eps_si, inner, outer, h)
    grids[name] = (eps, label)
    eot_grid = low[1] * np.sum(h / eps[label != FILM])
    assert abs(eot_grid - EOT) < 1e-10
    lengths, f = modes(eps, h)
    lam[name] = scale_length(a, eps_si, inner, outer)
    assert abs(lengths[0] / lam[name] - 1) < 1e-5
    f = f / f[0]
    assert np.all(f > 0)
    weight = eps * f**2
    share = weight[label != FILM].sum() / weight.sum()
    mean_high = np.mean(f[label == HIGH]**2)
    grids[name] += (share, mean_high)
    print(f"{name}: lambda {lam[name]:.4f} nm")
    print(f"  second symmetric mode {lengths[1]:.3f} nm")
    print(f"  insulator share of lateral weight {share:.3f}")
    print(f"  mean f^2 in HfO2 (film centre = 1) {mean_high:.3f}")
lam_low, lam_high = lam["SiO2 inside"], lam["HfO2 inside"]
assert lam_low < lam_high
assert grids["SiO2 inside"][2] < grids["HfO2 inside"][2]
assert grids["SiO2 inside"][3] < grids["HfO2 inside"][3]
print(f"increase of lambda on swapping: {100*(lam_high/lam_low-1):.2f} %")
single = scale_length(a, eps_si, (low[0], low[1]), (EOT - low[0], low[1]))
print(f"single SiO2 layer of same EOT: lambda {single:.4f} nm")

# Difference of the two gate values, using matrix exponentials of the ODE
rng = np.random.default_rng(7)
for _ in range(20):
    k, P, Q = rng.uniform(0.1, 1.2), rng.uniform(0.1, 1), rng.uniform(-5, 5)

    def propagate(layer):
        t, e = layer[:2]
        return expm(t * np.array([[0, 1 / e], [-k**2 * e, 0]]))

    start = np.array([P, Q])
    low_in = (propagate(high) @ propagate(low) @ start)[0]
    high_in = (propagate(low) @ propagate(high) @ start)[0]
    predicted = (P * np.sin(k * low[0]) * np.sin(k * high[0])
                 * (high[1] / low[1] - low[1] / high[1]))
    assert abs(low_in - high_in - predicted) < 1e-10

# Ordering and closed form for random stacks and both back conditions
trials, smallest = 0, np.inf
for grounded in (False, True):
    for _ in range(30):
        film, t_low, t_high = (int(v) for v in rng.integers(20, 61, 3))
        e_film, e_low = rng.uniform(2, 20), rng.uniform(2, 8)
        e_high = e_low * rng.uniform(1.5, 6)
        L, H = (t_low, e_low, LOW), (t_high, e_high, HIGH)
        pair = []
        for inner, outer in ((L, H), (H, L)):
            eps, _labels = layered(film, e_film, inner, outer, 1.0)
            value = modes(eps, 1.0, grounded_back=grounded)[0][0]
            formula = scale_length(film, e_film, inner, outer, grounded)
            # second-order grid error is at most about (k h)^2 / 24
            assert abs(value / formula - 1) < 2e-3
            pair.append(value)
        assert pair[0] < pair[1]
        smallest = min(smallest, pair[1] / pair[0] - 1)
        trials += 1
print(f"random stacks with the stated ordering: {trials}")
print(f"  smallest relative increase: {100*smallest:.3f} %")

# Causal tests: remove lateral permittivity, keep normal permittivity
knock = {}
for case, kept in (("no insulator", (FILM,)), ("only HfO2", (FILM, HIGH)),
                   ("only SiO2", (FILM, LOW))):
    values = []
    for name in orders:
        eps, label = grids[name][:2]
        lateral = np.where(np.isin(label, kept), eps, 0.0)
        values.append(modes(eps, h, lateral=lateral)[0][0])
    knock[case] = values
    print(f"lateral response, {case}:")
    print(f"  SiO2 inside {values[0]:.4f}, HfO2 inside {values[1]:.4f} nm")
k_eot = brentq(lambda k: np.cos(k*a) - eps_si*k*C*np.sin(k*a),
               1e-6, np.pi / (2 * a))
assert abs(knock["no insulator"][0] / knock["no insulator"][1] - 1) < 1e-8
assert abs(knock["no insulator"][0] * k_eot - 1) < 1e-5
assert knock["only HfO2"][0] < knock["only HfO2"][1]
assert knock["only SiO2"][0] > knock["only SiO2"][1]

# Next-order moment M and limiting split of lambda^2
moments = []
for name in orders:
    eps, label = grids[name][:2]
    e = eps[label != FILM]
    to_gate = np.cumsum((h / e)[::-1])[::-1] - h / (2 * e)
    moments.append(np.sum(e * to_gate**2) * h)
split_limit = low[0] * high[0] * (high[1] / low[1] - low[1] / high[1])
assert abs((moments[1] - moments[0]) / (split_limit * C) - 1) < 1e-3
# small-k series of the insulator response f / (-eps f' / k)
k_small = 0.02
for (inner, outer), moment in zip(orders.values(), moments):
    T1, T2 = np.tan(k_small * inner[0]), np.tan(k_small * outer[0])
    response = ((T1 / inner[1] + T2 / outer[1])
                / (1 - inner[1] / outer[1] * T1 * T2))
    cubic = (response - k_small * C) / k_small**3
    assert abs(cubic / moment - 1) < 1e-2
large = []
for inner, outer in orders.values():
    eps, _labels = layered(a, 1000 * eps_si, inner, outer, h)
    large.append(modes(eps, h)[0][0]**2)
assert abs((large[1] - large[0]) / split_limit - 1) < 1e-2
print(f"moment M: {moments[0]:.3f} and {moments[1]:.3f} nm^3")
print(f"split of lambda^2, limit law: {split_limit:.3f} nm^2")
print(f"split of lambda^2, example: {lam_high**2-lam_low**2:.3f} nm^2")


# Direct 2D solution: source at 0, drain at 1, gate at 0
def film_centre_potential(inner, outer, length, step=0.1):
    eps, label = layered(a, eps_si, inner, outer, step)
    resistance = np.cumsum((step / eps)[::-1])[::-1] - step / (2 * eps)
    drain_profile = np.minimum(1.0, resistance / C)
    columns = int(round(length / step)) - 1
    second = diags([2.0, -1.0, -1.0], [0, 1, -1],
                   shape=(columns, columns)) / step**2
    mass = diags(eps * step)
    matrix = (kron(second, mass)
              + kron(identity(columns),
                     csc_matrix(normal_stiffness(eps, step))))
    rhs = np.zeros((columns, len(eps)))
    rhs[-1] = eps * step * drain_profile / step**2
    return spsolve(matrix.tocsc(), rhs.ravel()).reshape(rhs.shape)[:, 0]


gate_length, leak = 20.0, []
for name, (inner, outer) in orders.items():
    phi = film_centre_potential(inner, outer, 40.0)
    ratio = (phi[149] + phi[249]) / (2 * phi[199])
    lam_2d = 5.0 / np.arccosh(ratio)
    assert abs(lam_2d / lam[name] - 1) < 3e-3
    phi = film_centre_potential(inner, outer, gate_length)
    leak.append(1000 * phi[len(phi) // 2])
    print(f"2D, {name}: lambda {lam_2d:.3f} nm")
    print(f"  mid-gate potential, {gate_length:.0f} nm gate: "
          f"{leak[-1]:.1f} mV per V")
assert leak[0] < leak[1]

# Sizes of neglected effects, with rough typical material parameters
T = 300.0
kT = const.k * T / const.e
for density in (1e17, 1e18):
    debye = np.sqrt(eps_si * const.epsilon_0 * kT
                    / (const.e * density * 1e6)) * 1e9
    values = []
    for name in orders:
        eps, label = grids[name][:2]
        screening = np.where(label == FILM, eps / debye**2, 0.0)
        values.append(modes(eps, h, screening=screening)[0][0])
    assert values[0] < values[1]
    print(f"electrons {density:.0e} cm^-3: Debye length {debye:.1f} nm")
    print(f"  lambda {values[0]:.3f} and {values[1]:.3f} nm")

values, blurred_eot = [], []
for name in orders:
    eps, label = grids[name][:2]
    eps = eps.copy()
    insulator = label != FILM
    eps[insulator] = uniform_filter1d(eps[insulator], 21, mode="nearest")
    blurred_eot.append(low[1] * np.sum(h / eps[insulator]))
    values.append(modes(eps, h)[0][0])
assert values[0] < values[1]
assert abs(blurred_eot[0] - blurred_eot[1]) < 1e-9
print(f"arithmetic mean of insulator eps over {21*h:.2f} nm: EOT {blurred_eot[0]:.3f} nm")
print(f"  lambda {values[0]:.3f} and {values[1]:.3f} nm")
for e_test in (16.0, 24.0):
    H = (high[0], e_test)
    v1, v2 = (scale_length(a, eps_si, low, H),
              scale_length(a, eps_si, H, low))
    print(f"HfO2 eps {e_test:.0f}: lambda {v1:.3f} and {v2:.3f} nm")

drop = 0.5
field_low, field_high = (drop / (C * e) * 10 for e in (low[1], high[1]))
print(f"fields at {drop:.1f} V: SiO2 {field_low:.2f}, "
      f"HfO2 {field_high:.2f} MV/cm")
barrier = {LOW: (3.1, 0.5), HIGH: (1.5, 0.15)}
print("barrier (eV), mass (m_e): "
      f"SiO2 {barrier[LOW]}, HfO2 {barrier[HIGH]}")


def wave_number(energy, mass):
    """Decay constant in 1/nm for energy in eV and mass in m_e."""
    return np.sqrt(2 * mass * const.m_e * energy * const.e) / const.hbar * 1e-9


for name, pair in orders.items():
    passed, exponent = 0.0, 0.0
    for t, e, kind in pair:
        layer_drop = drop * (t / e) / C
        u = (np.arange(1000) + 0.5) / 1000
        height = barrier[kind][0] - passed - layer_drop * u
        assert np.all(height > 0)
        exponent += 2 * t * np.mean(wave_number(height, barrier[kind][1]))
        passed += layer_drop
    print(f"gate tunnelling exponent, {name}: {exponent:.1f}")

sd_barrier = 0.3
sd_exponent = 2 * gate_length * wave_number(sd_barrier, 0.19)
print(f"square source-drain barrier {sd_barrier:.1f} eV: tunnel exponent "
      f"{sd_exponent:.1f}")
print(f"  thermal exponent at {T:.0f} K: {sd_barrier/kT:.1f}")
confinement = [const.hbar**2 * np.pi**2 / (2 * m * const.m_e
               * (2 * a * 1e-9)**2) / const.e for m in (0.92, 0.19)]
print(f"confinement, masses 0.92 and 0.19: {confinement[0]:.4f} and "
      f"{confinement[1]:.4f} eV")
Nc = 2 * (1.08 * const.m_e * const.k * T
          / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
print(f"degeneracy n/Nc at 1e18 cm^-3: {1e18/Nc:.3f}")
print("checks complete")
```

Output:

```
film thickness: 6.0 nm, eps 11.7
SiO2: 0.8 nm, eps 3.9
HfO2: 2.0 nm, eps 20.0
EOT, both orders: 1.190 nm
SiO2 inside: lambda 3.8188 nm
  second symmetric mode 1.197 nm
  insulator share of lateral weight 0.054
  mean f^2 in HfO2 (film centre = 1) 0.022
HfO2 inside: lambda 4.6562 nm
  second symmetric mode 1.538 nm
  insulator share of lateral weight 0.397
  mean f^2 in HfO2 (film centre = 1) 0.495
increase of lambda on swapping: 21.93 %
single SiO2 layer of same EOT: lambda 3.7703 nm
random stacks with the stated ordering: 60
  smallest relative increase: 6.426 %
lateral response, no insulator:
  SiO2 inside 3.7214, HfO2 inside 3.7214 nm
lateral response, only HfO2:
  SiO2 inside 3.7704, HfO2 inside 4.6401 nm
lateral response, only SiO2:
  SiO2 inside 3.7685, HfO2 inside 3.7362 nm
moment M: 0.272 and 2.681 nm^3
split of lambda^2, limit law: 7.893 nm^2
split of lambda^2, example: 7.097 nm^2
2D, SiO2 inside: lambda 3.819 nm
  mid-gate potential, 20 nm gate: 80.7 mV per V
2D, HfO2 inside: lambda 4.657 nm
  mid-gate potential, 20 nm gate: 128.7 mV per V
electrons 1e+17 cm^-3: Debye length 12.9 nm
  lambda 3.670 and 4.485 nm
electrons 1e+18 cm^-3: Debye length 4.1 nm
  lambda 2.829 and 3.528 nm
arithmetic mean of insulator eps over 0.42 nm: EOT 1.106 nm
  lambda 3.717 and 4.482 nm
HfO2 eps 16: lambda 3.947 and 4.593 nm
HfO2 eps 24: lambda 3.731 and 4.753 nm
fields at 0.5 V: SiO2 4.20, HfO2 0.82 MV/cm
barrier (eV), mass (m_e): SiO2 (3.1, 0.5), HfO2 (1.5, 0.15)
gate tunnelling exponent, SiO2 inside: 18.2
gate tunnelling exponent, HfO2 inside: 19.1
square source-drain barrier 0.3 eV: tunnel exponent 48.9
  thermal exponent at 300 K: 11.6
confinement, masses 0.92 and 0.19: 0.0114 and 0.0550 eV
degeneracy n/Nc at 1e18 cm^-3: 0.036
checks complete
```
